**Critical mass ratio of an exciton at an ionized donor**

The program finds the largest ratio s = m_e/m_h at which a fixed charge +1, an electron and a hole stay bound. It maximizes −A/K, where A is the expectation value of H + 1/2 for an infinitely heavy hole and K is that of −½∇_h², in donor atomic units. It asserts that closed matrix elements agree with direct quadrature, that two large basis sets give the same threshold within 0.002, and that this threshold lies above 0.43. An energy calculation with the ordinary overlap metric must change sign across the threshold. Further assertions cover the virial theorem, the limits of the two-centre potential U(R), and the lower energy bound and upper ratio bound derived from it. The output shows convergence to s ≈ 0.454, or m_h/m_e ≈ 2.20, so the complex is still weakly bound at 0.43. One exponential gave no binding in the numerical search, while two give a lower bound of 0.15. Energies and mean distances are printed for a model semiconductor with an electron mass of 0.1 free-electron masses and a dielectric constant of 10.

## Verification by program

```python
"""Exciton bound to an ionized donor: fixed charge +1, electron e, hole h.

Donor atomic units (electron mass 1, screened charge 1), s = m_e/m_h:
  H(s) = -1/2 Lap_e - s/2 Lap_h - 1/r_e + 1/r_h - 1/r_eh.
Binding requires E(s) < -1/2 (neutral donor plus free hole).
Result under test: the critical ratio is the supremum of -A/K, where
A = <H(0) + 1/2> and K = <-1/2 Lap_h>. Any trial function gives a lower
bound. The two-centre electronic curve U(R) gives an upper bound.
Basis functions are exp(-a r_e - b r_h - c r_eh).
"""
from math import comb, factorial
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq, minimize
from scipy.special import eval_genlaguerre, eval_laguerre, eval_legendre

LD = np.longdouble


def inverse_powers(x):
    powers = [np.ones_like(x)]
    for _ in range(5):
        powers.append(powers[-1] / x)
    return powers


def matrices(exponents):
    """Matrix elements, with the common factor 8 pi^2 left out."""
    a, b, c = np.asarray(exponents, dtype=LD).T
    al, be, ga = (v[:, None] + v[None, :] for v in (a, b, c))
    p_ab, p_bc, p_ca = map(inverse_powers, (al + be, be + ga, ga + al))

    def integral(l, m, n):
        """Integral of r_e^l r_h^m r_eh^n times the exponentials."""
        total = np.zeros_like(al)
        for i in range(l + 1):
            for j in range(m + 1):
                for k in range(n + 1):
                    u, v, w = i + j, m - j + k, l - i + n - k
                    weight = (comb(l, i) * comb(m, j) * comb(n, k)
                              * factorial(u) * factorial(v) * factorial(w))
                    total += (weight * p_ab[u + 1] * p_bc[v + 1]
                              * p_ca[w + 1])
        return 2 * total

    overlap = integral(1, 1, 1)
    cos_e = (integral(2, 1, 0) + integral(0, 1, 2) - integral(0, 3, 0)) / 2
    cos_h = (integral(1, 2, 0) + integral(1, 0, 2) - integral(3, 0, 0)) / 2
    inv_h, inv_eh = integral(1, 0, 1), integral(1, 1, 0)

    def gradient(p, cosine):
        cross = np.outer(p, c) + np.outer(c, p)
        return ((np.outer(p, p) + np.outer(c, c)) * overlap
                + cross * cosine) / 2

    return {"S": overlap,
            "A": gradient(a - 1, cos_e) + inv_h - inv_eh,
            "K": gradient(b, cos_h),
            "V": -integral(0, 1, 1) + inv_h - inv_eh,
            "re": integral(2, 1, 1), "rh": integral(1, 2, 1),
            "reh": integral(1, 1, 2)}


def whiten(metric, operators, tol=1e-12):
    """Pivoted Cholesky in extended precision; drops dependent functions."""
    scale = 1 / np.sqrt(np.diag(metric))
    norm = np.outer(scale, scale)
    m = metric * norm
    n = len(m)
    low = np.zeros((n, n), dtype=LD)
    left = np.diag(m).copy()
    chosen = []
    for k in range(n):
        p = int(np.argmax(left))
        if left[p] < tol:
            break
        col = (m[:, p] - low[:, :k] @ low[p, :k]) / np.sqrt(left[p])
        low[:, k] = col
        left -= col * col
        left[p] = -1
        chosen.append(p)
    tri = low[chosen][:, :len(chosen)]

    def forward(rhs):
        y = np.zeros_like(rhs)
        for i in range(len(tri)):
            y[i] = (rhs[i] - tri[i, :i] @ y[:i]) / tri[i, i]
        return y

    result = []
    for op in operators:
        sub = (op * norm)[np.ix_(chosen, chosen)]
        w = forward(forward(sub).T.copy())
        result.append(np.array((w + w.T) / 2, dtype=float))
    return result


def critical_ratio(exponents):
    m = matrices(exponents)
    (w,) = whiten(m["K"], [m["A"]])
    return -np.linalg.eigvalsh(w)[0], len(w)


def make_basis(count, steps, a_range, k_range):
    """Diffuse hole functions plus quasi-random correlated exponentials."""
    basis = [(1.0, b, 0.0) for b in np.geomspace(5e-4, 0.04, 9)]
    n = 0
    while len(basis) < count:
        n += 1
        u = np.mod(0.5 + n * np.array(steps), 1.0)
        a = a_range[0] + (a_range[1] - a_range[0]) * u[0]
        k = k_range[0] * (k_range[1] / k_range[0]) ** u[1]
        share = -0.1 + 1.2 * u[2]
        b, c = k * (1 - share), k * share
        if a + b > 0.15 and a + c > 0.15:
            basis.append((a, b, c))
    return basis


# Matrix elements against quadrature with finite-difference gradients
def quadrature_check():
    f1, f2 = (1.0, 0.3, 0.2), (0.8, 0.5, 0.4)
    x, wx = np.polynomial.legendre.leggauss(60)
    y, wy = np.polynomial.legendre.leggauss(30)
    big, t, w = np.meshgrid(15 * (x + 1), (y + 1) / 2, y, indexing="ij")
    weight = (15 * wx)[:, None, None] * (wy / 2)[None, :, None] * wy
    small = big * t
    reh = big + small * w
    weight = weight * big * small
    sums = np.zeros(3)
    step = 1e-4
    for re, rh in ((big, small), (small, big)):
        cosine = np.clip((re**2 + rh**2 - reh**2) / (2 * re * rh), -1, 1)
        pos = [0 * re, re, rh * np.sqrt(1 - cosine**2), rh * cosine]

        def value(q, f):
            d = np.hypot(q[0] - q[2], q[1] - q[3])
            return np.exp(-f[0] * np.hypot(q[0], q[1])
                          - f[1] * np.hypot(q[2], q[3]) - f[2] * d)

        def slope(f, i):
            up, down = list(pos), list(pos)
            up[i], down[i] = pos[i] + step, pos[i] - step
            return (value(up, f) - value(down, f)) / (2 * step)

        product = value(pos, f1) * value(pos, f2)
        kin = [slope(f1, i) * slope(f2, i) / 2 for i in range(4)]
        vol = weight * re * rh * reh
        pot = 0.5 - 1 / re + 1 / rh - 1 / reh
        sums += [np.sum(vol * product),
                 np.sum(vol * (kin[0] + kin[1] + pot * product)),
                 np.sum(vol * (kin[2] + kin[3]))]
    m = matrices([f1, f2])
    closed = np.array([float(m[key][0, 1]) for key in ("S", "A", "K")])
    return np.max(np.abs(sums - closed)) / closed[0]


quad_error = quadrature_check()
assert quad_error < 1e-5, quad_error


# Small trial functions
def allowed(exps):
    pair_sums = exps + np.roll(exps, 1, axis=1)
    return pair_sums.min() >= 0.02 and np.abs(exps).max() <= 20


def heavy_hole_excess(flat):
    """A / norm of one exponential: energy above the edge at s = 0."""
    exps = np.reshape(flat, (1, 3))
    if not allowed(exps):
        return 10.0
    m = matrices(exps)
    return float(m["A"][0, 0] / m["S"][0, 0])


def negative_bound(flat):
    exps = np.reshape(flat, (-1, 3))
    return -critical_ratio(exps)[0] if allowed(exps) else 10.0


# One exponential does not bind even an infinitely heavy hole
compact = (0.7, 0.3, 0.7)
compact_excess = heavy_hole_excess(compact)
single_runs = [minimize(heavy_hole_excess, start, method="Nelder-Mead",
                        options={"maxiter": 300, "xatol": 1e-5,
                                 "fatol": 1e-10})
               for start in (compact, (0.9, 0.1, 0.3), (0.8, -0.3, 0.6))]
single_excess = min(run.fun for run in single_runs)
assert single_excess > 0, [(run.x, run.fun) for run in single_runs]

# The start contains a difference that is small when the hole is at the donor
two = minimize(negative_bound, [0.7, 0.5, 0.7, 0.7, 0.7, 0.7],
               method="Nelder-Mead",
               options={"maxiter": 1200, "xatol": 1e-5, "fatol": 1e-8,
                        "adaptive": True})

# Large bases
g = 1.2207440846057596
steps_1 = (1 / g, 1 / g**2, 1 / g**3)
steps_2 = (np.sqrt(2), np.sqrt(3), np.sqrt(5))
series = []
for size in (75, 150, 300):
    basis_1 = make_basis(size, steps_1, (0.4, 1.6), (0.04, 3.5))
    series.append((size,) + critical_ratio(basis_1))
basis_2 = make_basis(300, steps_2, (0.5, 1.8), (0.05, 3.0))
s_second, kept_second = critical_ratio(basis_2)
s_crit = max(series[-1][1], s_second)
assert abs(series[-1][1] - series[-2][1]) < 5e-3, series
assert abs(series[-1][1] - s_second) < 2e-3, (series, s_second)
assert 0 < -two.fun < s_crit, (two.x, two.fun, s_crit)
assert s_crit > 0.43, s_crit

# Energies with the ordinary overlap metric
m1 = matrices(basis_1)
A, K, V, RE, RH, REH = whiten(
    m1["S"], [m1[key] for key in ("A", "K", "V", "re", "rh", "reh")],
    tol=1e-10)
m2 = matrices(basis_2)
A2, K2 = whiten(m2["S"], [m2["A"], m2["K"]], tol=1e-10)


def lowest(s):
    """Energy measured from the neutral-donor edge, in donor hartree."""
    return np.linalg.eigvalsh(A + s * K)[0]


below, above = lowest(series[-1][1] - 0.005), lowest(series[-1][1] + 0.005)
assert below < 0 < above, (below, above)
ratios = (0.1, 0.2, 0.3, 0.4, 0.43)
shifts = [lowest(s) for s in ratios]
assert shifts[-1] < 0, shifts

s_ex = 0.2
values, vectors = np.linalg.eigh(A + s_ex * K)
state = vectors[:, 0]
energy = values[0] - 0.5
mean_V, mean_re, mean_rh, mean_reh = (state @ op @ state
                                      for op in (V, RE, RH, REH))
virial = -mean_V / (energy - mean_V)
assert abs(virial - 2) < 4e-3, virial
second_energy = np.linalg.eigvalsh(A2 + s_ex * K2)[0] - 0.5
assert abs(energy - second_energy) < 2e-4, (energy, second_energy)

# Two-centre electronic energy in prolate spheroidal coordinates
x, wx = np.polynomial.laguerre.laggauss(40)
orders = range(10)
lag = np.array([eval_laguerre(n, x) for n in orders])
dlag = np.array([(-eval_genlaguerre(n - 1, 1, x) if n else 0 * x)
                 - eval_laguerre(n, x) / 2 for n in orders])
eta, we = np.polynomial.legendre.leggauss(60)
even = np.arange(0, 28, 2)
leg = np.array([np.sqrt(l + 0.5) * eval_legendre(l, eta) for l in even])
# Even functions are normalized on the full interval -1..1
eta2 = (leg * we * eta**2) @ leg.T
ident = np.eye(len(even))


def electron_energy(R):
    p = R / 2 * (1 + 1 / (1 + R))
    xi = 1 + x / (2 * p)
    w = wx / (2 * p)
    s0, s1, s2 = ((lag * w * xi**q) @ lag.T for q in (0, 1, 2))
    kin = (dlag * w * (xi**2 - 1) * 4 * p**2) @ dlag.T
    h = (np.kron(kin - 2 * R * s1, ident)
         + np.kron(s0, np.diag(even * (even + 1.0))))
    metric = R**2 / 2 * (np.kron(s2, ident) - np.kron(s0, eta2))
    return eigh(h, metric, eigvals_only=True, subset_by_index=[0, 0])[0]


R_grid = 20 * (np.arange(1, 61) / 60) ** 1.5
eps_grid = np.array([electron_energy(R) for R in R_grid])
assert abs(eps_grid[0] + 2) < 0.02, eps_grid[0]
tail_ratio = (eps_grid[-1] + 1 / 20 + 0.5) / (-9 / (4 * 20.0**4))
assert abs(tail_ratio - 1) < 0.05, tail_ratio
curve = CubicSpline(np.r_[0, R_grid], np.r_[-2, eps_grid])


def well(R):
    """U(R) measured from the neutral-donor edge."""
    R = np.asarray(R, dtype=float)
    inside = curve(np.minimum(R, 20)) + 1 / R + 0.5
    return np.where(R < 20, inside, -9 / (4 * R**4))


def final_slope(s):
    sol = solve_ivp(lambda R, u: [u[1], 2 / s * float(well(R)) * u[0]],
                    (1e-3, 60), [1e-3, 1.0], rtol=1e-7, atol=1e-10)
    return sol.y[1, -1]


s_upper = brentq(final_slope, 0.6, 10, xtol=1e-5)
assert s_crit < s_upper, (s_crit, s_upper)
h = 0.01
R = h * np.arange(1, 4001)
lower = eigh_tridiagonal(s_ex / h**2 + well(R),
                         np.full(len(R) - 1, -s_ex / (2 * h**2)),
                         eigvals_only=True, select="i",
                         select_range=(0, 0))[0] - 0.5
assert lower < energy < -0.5, (lower, energy)
R_fine = np.linspace(1, 4, 3001)
R_min = R_fine[np.argmin(well(R_fine))]

# Model semiconductor
mass_e, dielectric = 0.1, 10.0
rydberg = const.physical_constants["Rydberg constant times hc in eV"][0]
hartree = 2 * rydberg * mass_e / dielectric**2
radius = (const.physical_constants["Bohr radius"][0] * 1e10
          * dielectric / mass_e)
exciton = -0.5 / (1 + s_ex)

print(f"model electron mass (free-electron masses): {mass_e:.2f}")
print(f"model dielectric constant: {dielectric:.1f}")
print(f"donor radius a_D: {radius:.3f} angstrom")
print(f"energy unit (donor hartree): {hartree:.6f} eV")
print(f"largest matrix-element error / overlap: {quad_error:.1e}")
print("compact single exponential, a,b,c times a_D:", compact)
print(f"its A / norm: {compact_excess * hartree:.7f} eV")
print(f"smallest A / norm found for one exponential: "
      f"{single_excess * hartree:.2e} eV")
print("two-term exponents, first:", np.round(two.x[:3], 4))
print("two-term exponents, second:", np.round(two.x[3:], 4))
print(f"two-term lower bound on critical ratio: {-two.fun:.4f}")
for size, bound, kept in series:
    print(f"basis 1, {size} functions ({kept} kept): bound {bound:.5f}")
print(f"basis 2, 300 functions ({kept_second} kept): bound {s_second:.5f}")
print(f"best lower bound on critical m_e/m_h: {s_crit:.4f}")
print(f"corresponding m_h/m_e: {1 / s_crit:.4f}")
print(f"corresponding hole mass (free-electron masses): "
      f"{mass_e / s_crit:.4f}")
print(f"upper bound on critical ratio from U(R): {s_upper:.4f}")
print(f"minimum of U(R) at R: {R_min * radius:.2f} angstrom")
print(f"depth of U(R) below donor edge: "
      f"{-float(well(R_min)) * hartree:.6f} eV")
print(f"U(R) tail / polarization law at R = 20 a_D: {tail_ratio:.4f}")
for s, shift in zip(ratios, shifts):
    print(f"hole binding energy at ratio {s:.2f}: "
          f"{-shift * hartree:.8f} eV")
print(f"example mass ratio: {s_ex:.2f}")
print(f"neutral donor energy: {-0.5 * hartree:.6f} eV")
print(f"free exciton energy: {exciton * hartree:.6f} eV")
print(f"complex energy, basis 1: {energy * hartree:.7f} eV")
print(f"complex energy, basis 2: {second_energy * hartree:.7f} eV")
print(f"lower bound on complex energy: {lower * hartree:.7f} eV")
print(f"energy to split off the exciton: "
      f"{(exciton - energy) * hartree:.6f} eV")
print(f"virial ratio -<V>/<T>: {virial:.5f}")
print(f"mean electron-donor distance: {mean_re * radius:.2f} angstrom")
print(f"mean hole-donor distance: {mean_rh * radius:.2f} angstrom")
print(f"mean electron-hole distance: {mean_reh * radius:.2f} angstrom")
print("finished without a failed check")
```

Printed output:

```
model electron mass (free-electron masses): 0.10
model dielectric constant: 10.0
donor radius a_D: 52.918 angstrom
energy unit (donor hartree): 0.027211 eV
largest matrix-element error / overlap: 1.1e-09
compact single exponential, a,b,c times a_D: (0.7, 0.3, 0.7)
its A / norm: 0.0014412 eV
smallest A / norm found for one exponential: 3.83e-07 eV
two-term exponents, first: [ 1.0082e+00  4.1180e-01 -1.0000e-04]
two-term exponents, second: [ 1.0082e+00  4.1180e-01 -1.0000e-04]
two-term lower bound on critical ratio: 0.1518
basis 1, 75 functions (75 kept): bound 0.45204
basis 1, 150 functions (150 kept): bound 0.45409
basis 1, 300 functions (291 kept): bound 0.45418
basis 2, 300 functions (284 kept): bound 0.45417
best lower bound on critical m_e/m_h: 0.4542
corresponding m_h/m_e: 2.2018
corresponding hole mass (free-electron masses): 0.2202
upper bound on critical ratio from U(R): 1.3652
minimum of U(R) at R: 105.68 angstrom
depth of U(R) below donor edge: 0.002793 eV
U(R) tail / polarization law at R = 20 a_D: 1.0140
hole binding energy at ratio 0.10: 0.00109063 eV
hole binding energy at ratio 0.20: 0.00045452 eV
hole binding energy at ratio 0.30: 0.00013648 eV
hole binding energy at ratio 0.40: 0.00001350 eV
hole binding energy at ratio 0.43: 0.00000249 eV
example mass ratio: 0.20
neutral donor energy: -0.013606 eV
free exciton energy: -0.011338 eV
complex energy, basis 1: -0.0140602 eV
complex energy, basis 2: -0.0140602 eV
lower bound on complex energy: -0.0147445 eV
energy to split off the exciton: 0.002722 eV
virial ratio -<V>/<T>: 1.99997
mean electron-donor distance: 93.88 angstrom
mean hole-donor distance: 189.20 angstrom
mean electron-hole distance: 171.96 angstrom
finished without a failed check
```
